# Constraint counting in silica and the isostatic point

## Problem

A fully bonded silica network has four oxygen neighbours around every silicon and two silicon neighbours around every oxygen. No two SiO$_4$ tetrahedra share an edge. The network fills a periodic cell of fixed shape and size and contains $N$ atoms.

Each Si–O length and each independent bond angle may act as a constraint. A constraint is intact if a small displacement that changes the length or angle to first order costs energy. It is broken if its restoring force is set to zero. The network is called isostatic if the number of constraints $N_c$ equals the number of coordinates $3N$.

(a) How many of the angles between the $r$ bonds of one atom are independent?

(b) All lengths and all O–Si–O angles are intact, and a fraction $f$ of the Si–O–Si angles is broken. Find the number of constraints per atom and the value of $f$ at which the network is isostatic.

(c) Confirm the answer by treating the tetrahedra as rigid bodies.

(d) Does an isostatic count prove that the network has no floppy modes? Apply your answer to a cell of 64 SiO$_2$ units.

(e) In an ideal cristobalite-like net all Si–O–Si bridges are straight, and the silicons form two sublattices, A and B, with every bridge joining an A to a B. Find internal motions that change no intact length or angle to first order.

## Hints

1. A bond belongs to two atoms, so give half of its length constraint to each.
2. Describe the bonds at an atom by unit vectors. A common rotation of these vectors changes no angle.
3. For (c), an oxygen is a point of two tetrahedra at once. Ask how many equations make the two copies coincide.
4. For (d), arrange the first-order changes of all constrained quantities in a matrix. Its rank cannot exceed the number of rows or the number of columns. Uniform translations are always present.
5. For (e), keep the silicons still and turn neighbouring tetrahedra in opposite senses.

## Solution

### (a) Independent angles at one atom

Let $\mathbf u_1,\dots,\mathbf u_r$ be the unit vectors along the bonds, with $r\ge 2$. Each has two free parameters, so there are $2r$ in all. A small common rotation,

$$\delta\mathbf u_k=\boldsymbol\omega\times\mathbf u_k ,$$

leaves every cosine $\mathbf u_j\cdot\mathbf u_k$ unchanged. If the bonds are not all on one line, the three components of $\boldsymbol\omega$ give three independent changes of this kind. Therefore at most $2r-3$ angles are independent.

This number is reached if two bonds can be chosen so that no other bond lies in their plane. (Three coplanar bonds are an exception: only two of their angles are independent to first order.) Take the cosine $\mathbf u_1\cdot\mathbf u_2$, and for each $k\ge3$ the two cosines $\mathbf u_1\cdot\mathbf u_k$ and $\mathbf u_2\cdot\mathbf u_k$. Their number is

$$1+2(r-2)=2r-3 .$$

Suppose that none of them changes to first order. A common rotation can be added to make $\delta\mathbf u_1=0$, and a further rotation about $\mathbf u_1$ removes the part of $\delta\mathbf u_2$ normal to the plane of $\mathbf u_1$ and $\mathbf u_2$. The part left in the plane is perpendicular to $\mathbf u_2$ and would change $\mathbf u_1\cdot\mathbf u_2$, so it is zero. For $k\ge3$ we then have

$$\mathbf u_1\cdot\delta\mathbf u_k=0,\qquad \mathbf u_2\cdot\delta\mathbf u_k=0,\qquad \mathbf u_k\cdot\delta\mathbf u_k=0 ,$$

where the last equation keeps $\mathbf u_k$ a unit vector. If $\mathbf u_1,\mathbf u_2,\mathbf u_k$ are linearly independent, $\delta\mathbf u_k=0$. Only common rotations survive, so the chosen $2r-3$ cosines are independent.

For silicon, $r=4$ gives five independent angles, although there are six pairs of bonds. At the regular tetrahedron the missing one can be seen directly:

$$\sum_{j<k}\mathbf u_j\cdot\mathbf u_k=\tfrac12\left(\Big|\sum_k\mathbf u_k\Big|^2-4\right).$$

The first-order change of the right side is $\big(\sum_k\mathbf u_k\big)\cdot\delta\big(\sum_k\mathbf u_k\big)$, which vanishes because $\sum_k\mathbf u_k=0$. The changes of the six cosines thus add to zero. All six angles are equal there, so the changes of the angles themselves also add to zero.

For oxygen, $r=2$ gives one angle, provided that the bridge is bent. A straight bridge is an exception: keeping it straight forbids bending in two transverse directions and so imposes two conditions. This exception does not matter once the oxygen angle is broken.

### (b) The count for silica

With half a length constraint per bond end, an atom of coordination $r$ carries $r/2$ length constraints. Hence:

- one silicon carries $4/2=2$ length and $5$ angle constraints, together $7$;
- one oxygen carries $2/2=1$ length and, if intact, $1$ angle constraint, together $2$.

With everything intact, one SiO$_2$ unit has

$$7+2\cdot2=11$$

constraints, against $3\cdot3=9$ coordinates. The unit contains two oxygen angles, so breaking a fraction $f$ of them removes $2f$ constraints. Division by three atoms gives the number per atom,

$$n(f)=\frac{11-2f}{3}.$$

The isostatic condition $n=3$ reads $11-2f=9$, hence $f=1$. Every oxygen angle must be broken while all five silicon angles stay intact. For $f<1$ there are more conditions than coordinates. A disordered network then cannot, in general, give all its lengths and angles their preferred values at once, and some stress remains. At $f=1$ the numbers of conditions and coordinates agree. This alone does not exclude all stress: part (d) shows that at least three conditions are still redundant in the periodic cell.

The count does not explain why the oxygen angle should be the broken one. That is physical input: the Si–O–Si angle is taken to be much softer than the Si–O length and the O–Si–O angle. If its stiffness is small but not zero, the isostatic count describes the network of strong forces alone.

### (c) Rigid tetrahedra

Place the silicon of one tetrahedron at the origin. The four oxygens have $12$ coordinates relative to it. Lengths involve radial displacements and angles involve transverse ones, so the four lengths and five angles are independent of each other. They leave $12-4-5=3$ motions, which are the rotations. With the three translations of the silicon, the tetrahedron has the $6$ motions of a rigid body.

Each oxygen is a corner of two tetrahedra. Its position computed from one must equal its position computed from the other, which gives three equations. There are two oxygens per tetrahedron, so the balance per tetrahedron is

$$6-2\cdot3=0 .$$

The oxygen acts as a free ball joint, which is what a broken Si–O–Si angle means. The result agrees with (b).

The exclusion of shared edges can now be understood. If two tetrahedra shared two oxygens, the distance between these oxygens would be fixed by both bodies. One of the six joint equations would be redundant, and the pair could still turn about the line through the two oxygens. The total count would be the same, but it would hide a local surplus. The hinge is a freedom of the isolated pair, and the rest of the network may block it. In the terms of part (d), $m$ shared edges give $S\ge m$ and hence $Z=S\ge m$, so internal floppy modes are forced once $m$ exceeds three.

### (d) What the count proves

Let $C$ be the matrix that turns a displacement of all atoms, repeated in every periodic cell, into the first-order changes of the constrained quantities. It has $3N$ columns and $N_c$ rows, with five independent angles per silicon. Let $R$ be its rank.

The displacements that change nothing form a space of dimension $Z=3N-R$. These are the zero modes. The number of redundant constraints is $S=N_c-R$. Each redundancy is also a state of self-stress, a set of internal forces in balance without any load, because a combination of rows that vanishes is a set of constraint forces whose sum on every atom is zero. Subtraction removes $R$:

$$Z-S=3N-N_c .$$

The count fixes only this difference. At the isostatic point $Z=S$, and both may be large.

They cannot both be zero. The three uniform translations change no length or angle, so $Z\ge3$ and therefore $S\ge3$. A uniform rotation is not on the list, because its displacements do not repeat from cell to cell. The best possible case is $Z=S=3$, with no internal floppy mode. Three redundancies are negligible per atom in a large network.

For 64 units, $N=192$ and $3N=576$. There are $64\cdot4=256$ lengths, $64\cdot5=320$ silicon angles and $128$ oxygen angles. With the oxygen angles broken,

$$N_c=256+320=576=3N .$$

The ranks were computed for three networks of this size. One has the connections of the ideal net, with random displacements of standard deviation $0.15$ Si–O lengths in each coordinate. In the other two, 30 bond switches also changed the connections while preserving every coordination number. All three gave $Z=3$ and $S=3$. The matrix used in the program contains the cosines of all six angles at each silicon. Five of them are independent and the sixth adds nothing to the rank, so this matrix has the same rank as $C$. Over the three networks its smallest nonzero singular value was $3.6\times10^{-3}$ and the largest numerical zero $3.0\times10^{-11}$, so the rank is not in doubt. A separate calculation with the joint equations of part (c) gave the same $Z$.

The other values of $f$ follow the same balance. The table holds for each of the three networks, where $Z=3$ was found throughout and $S=N_c-576+3$.

| $f$ | $N_c$ | $N_c/N$ | $S$ |
|---|---|---|---|
| 0 | 704 | 3.667 | 131 |
| 1/2 | 640 | 3.333 | 67 |
| 1 | 576 | 3.000 | 3 |

Each intact oxygen angle adds one redundancy and removes no zero mode, since only translations are left to remove.

These networks were not relaxed and are not realistic glass structures, but their ranks say more than three samples would suggest. The rank can be at most $573$, because of the translations. A rank of $573$ at one set of positions means that some determinant of that size is nonzero there. This determinant is an analytic function of the positions as long as no bond has zero length, so it vanishes at most on a set of measure zero. For each of these three patterns of connections, almost all positions therefore have no internal floppy mode.

A relaxed glass with nearly regular tetrahedra is not a random choice of positions. It may lie on or near an exceptional set, and its modes have to be computed for the structure in question.

### (e) An isostatic network with floppy modes

Consider a straight bridge. If its oxygen lies at $\mathbf r$ from the A silicon, it lies at $-\mathbf r$ from the B silicon. Keep all silicons still, rotate every A tetrahedron by a small $\boldsymbol\omega$ and every B tetrahedron by $-\boldsymbol\omega$. The two bodies ask the oxygen to move by

$$\boldsymbol\omega\times\mathbf r\qquad\text{and}\qquad(-\boldsymbol\omega)\times(-\mathbf r)=\boldsymbol\omega\times\mathbf r .$$

The demands agree at every bridge. Each tetrahedron moves as a rigid body, so no Si–O length and no O–Si–O angle changes to first order. The three components of $\boldsymbol\omega$ give three internal floppy modes, although the count is still $576=576$.

For the ideal 64-unit net the computed values are $Z=48$ and $S=48$. Three of the zero modes are translations and three are the counter-rotations just found. The other 42 are a numerical result that is not derived here. The excess of floppy modes is matched by an equal excess of redundant constraints, as $Z=S$ requires.

Bending the bridges destroys this particular motion. If the oxygen lies at $\mathbf r_A$ from one silicon and at $\mathbf r_B$ from the other, the two demands differ by

$$\boldsymbol\omega\times\mathbf r_A-(-\boldsymbol\omega)\times\mathbf r_B=\boldsymbol\omega\times(\mathbf r_A+\mathbf r_B).$$

For a bent bridge $\mathbf r_A+\mathbf r_B\ne0$, and the mismatch vanishes only if this vector is parallel to $\boldsymbol\omega$. One $\boldsymbol\omega$ cannot satisfy this at bridges bent in different directions, so this simple pattern is lost. That no other internal zero mode replaces it in the randomly displaced net is shown by the computed $Z=3$. Bent bridges alone do not ensure this: an ordered net of regular tetrahedra with all bridges bent is still a special set of positions and can keep internal floppy modes.

## Variation 1: some silicon angles also break

*All oxygen angles are broken. In addition, the five angular constraints at each of $q$ silicons are broken. How many zero modes appear in the 64-unit cell?*

The number of constraints is now $N_c=576-5q$, so

$$Z-S=576-(576-5q)=5q .$$

Since $S\ge0$, there are at least $5q$ zero modes, and exactly $5q$ if no redundancy is left. The three disordered networks gave $Z=5$ for $q=1$ and $Z=50$ for $q=10$, hence $S=0$ in both cases.

For $q=1$, the five lost constraints do not create five new modes. The network started with $Z=S=3$. Three of the losses use up the redundancies, and two produce internal floppy modes, which gives $Z=3+2=5$. After that $S$ stays zero, because removing constraints cannot create a redundancy, so each further silicon with broken angles adds exactly five modes: from $q=1$ to $q=10$ the increase is $45=9\cdot5$. The isostatic network has almost no reserve: with three redundancies, it can lose at most three constraints before internal floppy modes appear.

## Variation 2: the roles of silicon and oxygen are exchanged

*All oxygen angles are intact and all silicon angles are broken. Is the network isostatic?*

One SiO$_2$ unit keeps four lengths and two oxygen angles, which is $6$ constraints against $9$ coordinates. Therefore

$$\frac{Z-S}{64}=9-6=3 .$$

The network is floppy, with at least $3\cdot64=192$ zero modes in the cell. The disordered networks gave $Z=192$, so the remaining constraints are all independent. Three of these modes are translations and 189 are internal.

Breaking one kind of angle is thus not equivalent to breaking the other: silicon supplies five angular constraints per formula unit and oxygen two, while the surplus to be removed is $11-9=2$. The number $9$ alone does not identify the oxygen angles, however. Breaking two of the five angular constraints at every silicon and keeping the oxygen angles would also leave $11-2=9$. The choice between these cases rests on which forces are weak, and counting cannot supply that information.

The numbers of zero modes for each network are listed in the numerical output.

## Computed values

```
Independent angles at one atom (rank), by coordination r:
  r = 2: 1 angles, 1 independent
  r = 3: 3 angles, 3 independent
  r = 4: 6 angles, 5 independent
  r = 5: 10 angles, 7 independent
  r = 6: 15 angles, 9 independent
Regular tetrahedron: 6 angles, 5 independent
Model: 64 SiO2 units, 192 atoms, 576 degrees of freedom
Bond-length constraints: 256
Independent Si angle constraints: 320
O angle constraints: 128
All intact: 704 total, 11 per SiO2, 3.6667 per atom
O angles broken: 576 total, 9 per SiO2, 3.0000 per atom
Ideal net, O angles broken: Z = 48, S = 48
Counter-rotation, largest first-order change: 2.6e-11
Random displacement: 0.15 Si-O lengths per coordinate
Bond switches in each switched net: 30
Net 'displaced':
  O angles broken: Z = 3, S = 3
  smallest nonzero singular value 3.6e-03, largest zero 3.0e-11
  half of O angles broken: Z = 3, S = 67, 3.3333 constraints per atom
  all intact: Z = 3, S = 131
  O angles and angles at 1 Si broken: Z = 5
  O angles and angles at 10 Si broken: Z = 50
  all Si angles broken, O angles kept: Z = 192, 3 per SiO2
Net 'switched 1':
  O angles broken: Z = 3, S = 3
  smallest nonzero singular value 3.7e-03, largest zero 2.3e-11
  half of O angles broken: Z = 3, S = 67, 3.3333 constraints per atom
  all intact: Z = 3, S = 131
  O angles and angles at 1 Si broken: Z = 5
  O angles and angles at 10 Si broken: Z = 50
  all Si angles broken, O angles kept: Z = 192, 3 per SiO2
Net 'switched 2':
  O angles broken: Z = 3, S = 3
  smallest nonzero singular value 5.9e-03, largest zero 2.0e-11
  half of O angles broken: Z = 3, S = 67, 3.3333 constraints per atom
  all intact: Z = 3, S = 131
  O angles and angles at 1 Si broken: Z = 5
  O angles and angles at 10 Si broken: Z = 50
  all Si angles broken, O angles kept: Z = 192, 3 per SiO2
```
